**Saturable trapping and the nitrogen profile of expanded austenite**

The program treats total nitrogen \(c=m+q\) per metal atom, with mobile part \(m\) and trapped part \(q=Sm/(m+K)\), where \(S\) is the trap content and \(K\) the mobile content at half filling. The result under test is that the profile follows ordinary diffusion with \(D_{\rm eff}=D(c)/[1+SK/(m+K)^2]\), whose rise with \(c\) gives a sloping shelf and a steep front. The program asserts agreement between the similarity profile and a time-dependent calculation with finite capture and release rates; the largest depth difference at five concentration levels is 0.006 µm. It also asserts the error-function and weak-trap limits, the surface curvature, the square-root time law, the moment identity, and the laws for front depth and width. In the example, 400 °C for 4 h, the traps are half full at 5.03 µm and the 90–10% trap-filling width is 0.32 µm. With the assumed inputs, where \(D(c)\) rises only 4.7-fold up to the surface content, switching the causes on and off shows that trapping supplies most of the steepness, while \(D(c)\) deepens the layer and raises the shelf. Of the neglected effects sized with rough inputs, stress-driven drift moves the half-depth most, from 4.94 to 5.74 µm.

## Numerical check

```python
"""
Nitrogen profiles in expanded austenite: saturable trapping plus D(c).

Result under test: with mobile nitrogen m, trapped nitrogen q=S*m/(m+K) and
total c=m+q (all per metal atom), the profile obeys ordinary diffusion with
D_eff(c)=D(c)/(1+S*K/(m+K)^2). Its rise with c makes a shelf and steep front.
S: traps per metal atom; K: mobile content at half-filled traps;
D: diffusivity of mobile nitrogen; eta=x/sqrt(time); G: integral of D dm.
Internal units: micrometre, hour. Depth refers to the unexpanded metal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcinv


def mobile_from_total(c, S, K):
    b = K + S - c
    return 0.5 * (-b + np.sqrt(b * b + 4 * c * K))


def integral(y, x):
    return cumulative_trapezoid(y, x, initial=0.0)


def similarity(c, G):
    """Depth eta(c) for constant surface content, from D_eff=dG/dc."""
    eta = np.full(len(c), np.sqrt(2 * G[-1] / c[-1]))
    for _ in range(400):
        F = 0.5 * (eta[0] * c[0] + integral(eta, c))
        pieces = np.diff(G) * 0.5 * (1 / F[1:] + 1 / F[:-1])
        new = np.append(np.cumsum(pieces[::-1])[::-1], 0.0)
        change = np.max(np.abs(new - eta)) / np.max(new)
        eta = np.sqrt(eta * new)
        if change < 1e-10:
            return eta
    raise RuntimeError("similarity iteration did not converge")


def solve_case(S, K, cs, D_function):
    ms = mobile_from_total(cs, S, K)
    m = np.geomspace(1e-6 * min(K, ms), ms, 6000)
    c = m + S * m / (m + K)
    D = D_function(c)
    G = D[0] * m[0] + integral(D, m)
    return m, c, D, G, similarity(c, G)


def shape(c, x):
    """Half-depth, relative content at half that depth, relative tail."""
    cs = c[-1]
    half = np.interp(0.5 * cs, c, x)
    tenth = np.interp(0.1 * cs, c, x)
    shelf = np.interp(0.5 * half, x[::-1], c[::-1]) / cs
    return half, shelf, (tenth - half) / half


def surface_curvature(c, eta):
    p = np.polyfit(eta[-60:], c[-60:], 4)
    return p[-2], 2 * p[-3]


# Inputs of the example
T = 673.15
hours = 4.0
S = 0.19
cs = 0.30
binding = 0.40
D0_cm = 5e-12
barrier_drop = 0.30
kT = const.k * T / const.e
to_um2_h = 1e8 * 3600
D0 = D0_cm * to_um2_h


def K_of(E):
    return (1 - S) * np.exp(-E / kT)


def D_rising(c):
    return D0 * np.exp(barrier_drop * c / kT)


def D_constant(c):
    return D0 * np.ones_like(c)


K = K_of(binding)
root_t = np.sqrt(hours)
m, c, D, G, eta = solve_case(S, K, cs, D_rising)
ms = m[-1]
x = eta * root_t

# Four cases: each cause switched on and off
cases = {}
for name, traps, Dfun in (("neither", 0.0, D_constant),
                          ("D(c) only", 0.0, D_rising),
                          ("traps only", S, D_constant),
                          ("both", S, D_rising)):
    r = solve_case(traps, K, cs, Dfun)
    cases[name] = (r[1], r[4], shape(r[1], r[4] * root_t))
c_plain, eta_plain, s_plain = cases["neither"]
for level in (0.9, 0.5, 0.1):
    got = np.interp(level * cs, c_plain, eta_plain)
    assert abs(got / (2 * np.sqrt(D0) * erfcinv(level)) - 1) < 2e-3
both, traps_only = cases["both"][2], cases["traps only"][2]
D_only = cases["D(c) only"][2]
assert both[2] < traps_only[2] < D_only[2] < s_plain[2]
assert both[1] > max(traps_only[1], D_only[1])
assert min(traps_only[1], D_only[1]) > s_plain[1]

# Weak unsaturated traps must leave an error function
weak = solve_case(S, 1.0, 0.005, D_constant)
for level in (0.9, 0.5, 0.1):
    expected = 2 * np.sqrt(D0 / (1 + S)) * erfcinv(level)
    got = np.interp(level * 0.005, weak[1], weak[4])
    assert abs(got / expected - 1) < 0.01


# Effective diffusivity against a finite difference of m(c)
def D_eff(total):
    mob = mobile_from_total(total, S, K)
    return D_rising(total) / (1 + S * K / (mob + K) ** 2)


for total in (0.02, 0.10, 0.18, 0.25):
    h = 1e-5
    slope = (mobile_from_total(total + h, S, K)
             - mobile_from_total(total - h, S, K)) / (2 * h)
    assert abs(D_rising(total) * slope / D_eff(total) - 1) < 1e-3
scan = D_eff(np.linspace(1e-5, cs, 400))
assert np.all(np.diff(scan) > 0)

# Surface curvature: rising, constant and falling diffusivity
c1, c2 = surface_curvature(c, eta)
h = 1e-4
dD = (D_eff(cs + h) - D_eff(cs - h)) / (2 * h)
c2_formula = -dD * c1 ** 2 / D_eff(cs)
assert c2 < 0 and abs(c2 / c2_formula - 1) < 0.03
flat1, flat2 = surface_curvature(c_plain, eta_plain)
assert abs(flat2) < 0.01 * flat1 ** 2 / cs
fall = solve_case(0.0, K, cs, lambda z: D0 * np.exp(-barrier_drop * z / kT))
assert surface_curvature(fall[1], fall[4])[1] > 0

# Independent time-dependent calculation with finite trap kinetics
a0_nm = 0.36
jump_um = a0_nm * 1e-3 / np.sqrt(2)
release_s = 6 * (D0 / 3600) / jump_um ** 2 * np.exp(-binding / kT)
release = release_s * 3600
cells, length = 225, 9.0
dx = length / cells
xc = (np.arange(cells) + 0.5) * dx


def kinetics(time, y):
    mob, trapped = y[::2], y[1::2]
    Dc = D_rising(mob + trapped)
    flux = np.zeros(cells + 1)
    flux[1:-1] = -0.5 * (Dc[1:] + Dc[:-1]) * np.diff(mob) / dx
    D_left = 0.5 * (D_rising(cs) + Dc[0])
    flux[0] = D_left * (ms - mob[0]) / (dx / 2)
    capture = release * (mob * (S - trapped) / K - trapped)
    out = np.empty_like(y)
    out[::2] = -np.diff(flux) / dx - capture
    out[1::2] = capture
    return out


run = solve_ivp(kinetics, (0, hours), np.zeros(2 * cells), method="LSODA",
                t_eval=[hours / 4, hours], rtol=1e-6, atol=1e-9,
                lband=2, uband=3)
assert run.success
total_early = run.y[::2, 0] + run.y[1::2, 0]
total_late = run.y[::2, 1] + run.y[1::2, 1]


def kinetic_depth(total, level):
    return np.interp(level * cs, total[::-1], xc[::-1])


# The tolerance is about one grid cell of the kinetic calculation
depth_error = max(abs(kinetic_depth(total_late, f)
                      - np.interp(f * cs, c, x))
                  for f in (0.9, 0.75, 0.5, 0.25, 0.1))
assert depth_error < 0.05
time_ratio = kinetic_depth(total_late, 0.5) / kinetic_depth(total_early, 0.5)
assert abs(time_ratio - 2) < 0.04
moment = np.sum(xc * total_late) * dx
assert abs(moment / (G[-1] * hours) - 1) < 0.015

# Sharp-trap front law for the example
mm = np.linspace(0, cs - S, 2001)
Phi = integral(D_rising(S + mm), mm)
store = S + integral((1 - Phi / Phi[-1]) ** 2, mm)[-1]
xf_law = np.sqrt(2 * Phi[-1] * hours / store)
xf = np.interp(np.log(K), np.log(m), x)
assert abs(xf_law / xf - 1) < 0.04

# Exact moving-boundary solution for constant diffusivity
ratio = (cs - S) / S
lam = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z) - ratio,
             1e-6, 3)
sharp = solve_case(S, 1e-6, cs, lambda z: np.ones_like(z))
eta_sharp = np.interp(np.log(1e-6), np.log(sharp[0]), sharp[4])
assert abs(eta_sharp / (2 * lam) - 1) < 0.005
quasi = np.sqrt(2 * ratio / (1 + ratio / 3))
assert abs(quasi / (2 * lam) - 1) < 0.03


# Front width between 90 and 10 percent trap filling
def trap_width(mob, depth, K_value):
    lo, hi = np.interp(np.log([K_value / 9, 9 * K_value]),
                       np.log(mob), depth)
    return lo - hi


width = trap_width(m, x, K)
mw = np.geomspace(K / 9, 9 * K, 2000)
cw = mw + S * mw / (mw + K)
width_law = 2 * hours / xf * integral(D_rising(cw) / cw, mw)[-1]
assert abs(width_law / width - 1) < 0.07
Kt, mt = 2e-6, 0.02
thin = solve_case(1.0, Kt, mt + mt / (mt + Kt), lambda z: np.ones_like(z))
thin_f = np.interp(np.log(Kt), np.log(thin[0]), thin[4])
factor = 80 / 9 + np.log(81)
thin_ratio = trap_width(thin[0], thin[4], Kt) / thin_f
assert abs(thin_ratio / (factor * Kt / mt) - 1) < 0.03

# Binding-energy dependence
energies = (0.20, 0.30, 0.40)
tails = []
for E in energies:
    r = solve_case(S, K_of(E), cs, D_rising)
    tails.append(shape(r[1], r[4])[2])
assert tails[0] > tails[1] > tails[2]

# Neglected effects, with rough inputs
lattice_slope_nm = 0.08
swell_per_c = 3 * lattice_slope_nm / a0_nm
swell = swell_per_c * c
Gs = D[0] * m[0] + integral(D / (1 + swell) ** 2, m)
eta_s = similarity(c, Gs)
layers = (1 + 0.5 * (swell[1:] + swell[:-1])) * (eta_s[:-1] - eta_s[1:])
real_x = np.append(np.cumsum(layers[::-1])[::-1], 0.0) * root_t
half_swell = shape(c, real_x)[0]
stress_GPa = 3.0
atom_volume = (a0_nm * 1e-9) ** 3 / 4
shift_eV = (2 / 3 * stress_GPa * 1e9 * swell_per_c * atom_volume) / const.e
Gst = G + integral(D * m * shift_eV / kT / cs, c)
stress_shape = shape(c, similarity(c, Gst) * root_t)
current_mA, sputter_yield = 0.5, 0.1
erosion = (current_mA * 10 / const.e * sputter_yield * atom_volume
           * hours * 3600 * 1e6)
passage = width / (xf / (2 * hours))
D_low, D_high = D_eff(1e-7) / to_um2_h, D_eff(cs) / to_um2_h

print(f"Temperature {T:.2f} K; kT {kT:.5f} eV; time {hours:.1f} h")
print(f"Surface N {cs:.2f} per metal atom = {100*cs/(1+cs):.1f} at.%")
print(f"Cr traps S {S:.2f} per metal atom; binding {binding:.2f} eV")
print(f"Dilute D {D0_cm:.1e} cm2/s; barrier drop {barrier_drop:.2f} eV per N/M")
print(f"K {K:.3e} N/M; surface mobile N {ms:.4f} N/M; K/ms {K/ms:.5f}")
print(f"D(c) rise, zero to surface content: factor {D_rising(cs)/D0:.2f}")
print(f"D_eff at c->0 {D_low:.3e}, at surface {D_high:.3e} cm2/s")
print(f"D_eff ratio {D_high/D_low:.0f}; trap-free barrier drop needed "
      f"{kT*np.log(D_high/D_low):.3f} eV")
print("Case: half-depth um | c/cs at half of it | (x10-x50)/x50")
for name, item in cases.items():
    a, b, d = item[2]
    print(f"  {name}: {a:.2f} | {b:.3f} | {d:.3f}")
print("Depth um: total N/M | mobile N/M | erfc of same half-depth N/M")
for frac in (0.0, 0.25, 0.5, 0.75, 0.9, 1.0, 1.1, 1.5):
    depth = frac * both[0]
    ct = np.interp(depth, x[::-1], c[::-1], right=0.0)
    mt_here = mobile_from_total(ct, S, K)
    reference = cs * erfc(erfcinv(0.5) * frac)
    print(f"  {depth:.2f}: {ct:.4f} | {mt_here:.5f} | {reference:.4f}")
print(f"Front (half-filled traps) {xf:.3f} um; sharp-front law {xf_law:.3f} um")
print(f"Theta of sharp law {Phi[-1]:.4f} um2/h; storage bracket {store:.4f} N/M")
print(f"90-10% trap width {width:.3f} um; width law {width_law:.3f} um")
print(f"Constant-D width factor 80/9+ln81 = {factor:.3f}")
print(f"Constant-D front/sqrt(Dt): exact {2*lam:.4f}, quasi-steady {quasi:.4f}")
print(f"Surface curvature c'': profile {c2:.5f}, formula {c2_formula:.5f} h/um2")
print(f"Kinetic run: largest depth difference {depth_error:.3f} um")
print(f"Kinetic run: half-depth ratio for 4x time {time_ratio:.3f}")
print(f"Moment: kinetic {moment:.3f}, Theta*t {G[-1]*hours:.3f} um2 N/M")
for E, tail in zip(energies, tails):
    print(f"Binding {E:.2f} eV: (x10-x50)/x50 = {tail:.3f}")
print(f"Rough lattice: a {a0_nm:.2f} nm, slope {lattice_slope_nm:.2f} nm per N/M")
print(f"Swelling at surface {100*swell[-1]:.1f} %; real half-depth "
      f"{half_swell:.2f} um")
print(f"Rough stress {stress_GPa:.1f} GPa: energy shift {shift_eV:.3f} eV")
print(f"With stress: half-depth {stress_shape[0]:.2f} um, c/cs at half of it "
      f"{stress_shape[1]:.3f}, tail {stress_shape[2]:.3f}")
print(f"Rough ion current {current_mA:.1f} mA/cm2, yield {sputter_yield:.1f}: "
      f"erosion {erosion:.2f} um")
print(f"Trap release time {1/release_s:.4f} s; front passage {passage:.3f} h")
print("all good")
```

Output:

```
Temperature 673.15 K; kT 0.05801 eV; time 4.0 h
Surface N 0.30 per metal atom = 23.1 at.%
Cr traps S 0.19 per metal atom; binding 0.40 eV
Dilute D 5.0e-12 cm2/s; barrier drop 0.30 eV per N/M
K 8.199e-04 N/M; surface mobile N 0.1114 N/M; K/ms 0.00736
D(c) rise, zero to surface content: factor 4.72
D_eff at c->0 2.148e-14, at surface 2.330e-11 cm2/s
D_eff ratio 1085; trap-free barrier drop needed 0.405 eV
Case: half-depth um | c/cs at half of it | (x10-x50)/x50
  neither: 2.56 | 0.736 | 1.439
  D(c) only: 5.04 | 0.780 | 0.778
  traps only: 2.65 | 0.801 | 0.052
  both: 4.94 | 0.830 | 0.026
Depth um: total N/M | mobile N/M | erfc of same half-depth N/M
  0.00: 0.3000 | 0.11139 | 0.3000
  1.24: 0.2760 | 0.08777 | 0.2598
  2.47: 0.2491 | 0.06155 | 0.2208
  3.71: 0.2184 | 0.03297 | 0.1839
  4.45: 0.1951 | 0.01497 | 0.1631
  4.94: 0.1500 | 0.00282 | 0.1500
  5.43: 0.0000 | 0.00000 | 0.1374
  7.41: 0.0000 | 0.00000 | 0.0935
Front (half-filled traps) 5.027 um; sharp-front law 4.956 um
Theta of sharp law 0.7125 um2/h; storage bracket 0.2320 N/M
90-10% trap width 0.323 um; width law 0.323 um
Constant-D width factor 80/9+ln81 = 13.283
Constant-D front/sqrt(Dt): exact 0.9903, quasi-steady 0.9852
Surface curvature c'': profile -0.00720, formula -0.00720 h/um2
Kinetic run: largest depth difference 0.006 um
Kinetic run: half-depth ratio for 4x time 2.004
Moment: kinetic 2.816, Theta*t 2.818 um2 N/M
Binding 0.20 eV: (x10-x50)/x50 = 0.336
Binding 0.30 eV: (x10-x50)/x50 = 0.113
Binding 0.40 eV: (x10-x50)/x50 = 0.026
Rough lattice: a 0.36 nm, slope 0.08 nm per N/M
Swelling at surface 20.0 %; real half-depth 4.94 um
Rough stress 3.0 GPa: energy shift 0.097 eV
With stress: half-depth 5.74 um, c/cs at half of it 0.848, tail 0.024
Rough ion current 0.5 mA/cm2, yield 0.1: erosion 0.52 um
Trap release time 0.0213 s; front passage 0.514 h
all good
```
